\section{Decay of a transient carrier grating}

In a GaAs film with a carrier lifetime of 2.0 ns, light diffracted from a carrier grating of period $4\,\mu$m is calculated to fade with a time constant of 93 ps. At a period of $10\,\mu$m, with the film and the excitation held fixed, the time constant is 391 ps. Both times are much shorter than the lifetime, and they depend on a length chosen by the experimenter. There are two reasons. The diffracted intensity follows the square of the grating's amplitude, which halves the time constant at every period. And a grating can disappear while its carriers survive: they need only move from the crests to the troughs, which takes less time when the period is short.

\subsection{Writing the grating}

Two coherent pump beams of vacuum wavelength $\lambda$ and intensities $I_1,I_2$ meet at full angle $\theta$ in air, placed symmetrically about the film normal. Both are polarised perpendicular to the plane of incidence, so their fields are parallel. Let $x$ lie in the film, in that plane. Refraction conserves the in-plane wavevector, so inside the film it is still $\pm k_x$ with $k_x=(2\pi/\lambda)\sin(\theta/2)$. The intensity is
\begin{equation}
\left|\sqrt{I_1}\,e^{ik_xx}+\sqrt{I_2}\,e^{-ik_xx}\right|^2
=I_1+I_2+2\sqrt{I_1I_2}\cos 2k_xx .
\end{equation}
The grating wavevector $q$, period $\Lambda$ and contrast $m$ are therefore
\begin{equation}
q=\frac{2\pi}{\Lambda}=\frac{4\pi}{\lambda}\sin\frac{\theta}{2},\qquad
m=\frac{2\sqrt{I_1I_2}}{I_1+I_2}. \label{q}
\end{equation}
If absorption is linear and the pulse is short compared with the decay, the density of electron--hole pairs starts as
\begin{equation}
N(x,0)=N_0(1+m\cos qx),\qquad 0\le m\le 1. \label{initial}
\end{equation}
For $\lambda=800$ nm and $\Lambda=4\,\mu$m, Eq.~\eqref{q} gives $\sin(\theta/2)=0.8/(2\times4)=0.1$, so $\theta=11.48^\circ$.

\subsection{One diffusivity for two kinds of carrier}

Let $n,p$ be the electron and hole densities, $\mu_e,\mu_h$ their mobilities, $D_e,D_h$ their diffusivities, $E$ the electric field along $x$ and $R$ the net pair recombination rate per volume. Electrons drift against the field and holes along it, so continuity gives
\begin{align}
\partial_t n&=D_e\partial_x^2n+\mu_e\partial_x(nE)-R, \label{e}\\
\partial_t p&=D_h\partial_x^2p-\mu_h\partial_x(pE)-R. \label{h}
\end{align}
Electrons spread faster than holes. The resulting charge creates a field that holds the electrons back and pulls the holes forward. To see how much charge is needed, consider small changes $\delta n,\delta p\propto\cos qx$ about a uniform density $n=p=\bar N$. Poisson's equation is $\partial_xE=e(\delta p-\delta n)/\varepsilon$, where $e$ is the elementary charge and $\varepsilon$ the permittivity. To first order $\partial_x(nE)=\partial_x(pE)=\bar N\partial_xE$. Subtracting \eqref{e} from \eqref{h}, in which $R$ cancels, gives
\begin{equation}
\partial_t(\delta p-\delta n)=-\omega_d(\delta p-\delta n)
+q^2(D_e\,\delta n-D_h\,\delta p),\qquad
\omega_d=\frac{e(\mu_e+\mu_h)\bar N}{\varepsilon}.
\end{equation}
If $\omega_d$ far exceeds $D_eq^2$ and the decay rate of the grating, the charge quickly settles at about $q^2(D_e-D_h)\delta n/\omega_d$, a small fraction of $\delta n$. This is quasi-neutrality, and it allows $n=p=N$ everywhere except in Poisson's equation.

With $n=p=N$, multiply \eqref{e} by $\mu_h$ and \eqref{h} by $\mu_e$ and add. The field terms $\pm\mu_e\mu_h\partial_x(NE)$ cancel. Dividing by $\mu_e+\mu_h$ leaves
\begin{equation}
\partial_tN=D\,\partial_x^2N-R,\qquad
D=\frac{\mu_hD_e+\mu_eD_h}{\mu_e+\mu_h}=\frac{2D_eD_h}{D_e+D_h}. \label{ambi}
\end{equation}
The last form uses the Einstein relation $D_{e,h}=\mu_{e,h}k_BT/e$, valid for non-degenerate carriers. When $D_e\gg D_h$, $D$ tends to $2D_h$: the slow carrier sets the pace, and the field doubles its diffusivity.

The example takes $\mu_e=8000$ and $\mu_h=400$ cm$^2$/Vs at 300 K, where $k_BT/e=25.85$ mV. Then $D_e=206.8$ and $D_h=10.34$ cm$^2$/s, and
\begin{equation}
D=\frac{2(206.8)(10.34)}{206.8+10.34}=19.70\ \mathrm{cm^2/s}
=1.970\ \mu\mathrm{m^2/ns}.
\end{equation}
Solving the linearised two-carrier problem with Poisson's equation, at a pair density of $5\times10^{16}$ cm$^{-3}$ and $\Lambda=4\,\mu$m, changes the grating decay rate by only $-0.037\,\%$ relative to the quasi-neutral value. These equations omit carrier inertia. At this density $1/\omega_d$ is 17 fs, shorter than the electron momentum relaxation time of about 0.3 ps, so in a real film the charge first oscillates as a plasma. The oscillations die out within a few picoseconds, well before the grating has decayed, and quasi-neutrality then holds. Inertia also raises the grating decay rate by about $0.06\,\%$, so the figure $-0.037\,\%$ shows only that such corrections are negligible, not their sign in a real film.

\subsection{Solving the equation}

Suppose each pair has a constant probability per unit time $1/\tau$ of recombining, so that $R=N/\tau$. Then
\begin{equation}
\partial_tN=D\,\partial_x^2N-\frac{N}{\tau}. \label{pde}
\end{equation}
Try $N=\bar N(t)+A(t)\cos qx$. Since $\partial_x^2\cos qx=-q^2\cos qx$,
\begin{equation}
\dot{\bar N}+\dot A\cos qx=-\frac{\bar N}{\tau}
-\left(Dq^2+\frac1\tau\right)A\cos qx .
\end{equation}
Averaging over one period removes the cosine terms. Multiplying by $\cos qx$ before averaging removes the uniform terms. The two parts therefore evolve separately:
\begin{equation}
\dot{\bar N}=-\frac{\bar N}{\tau},\qquad
\dot A=-\Gamma A,\qquad
\boxed{\Gamma=\frac1\tau+Dq^2}. \label{gamma}
\end{equation}
The initial values $\bar N(0)=N_0$ and $A(0)=mN_0$ follow from \eqref{initial}, so
\begin{equation}
N(x,t)=N_0e^{-t/\tau}\left[1+m\,e^{-Dq^2t}\cos qx\right]. \label{solution}
\end{equation}
No other periodic solution has the same start. The difference $w$ of two such solutions obeys \eqref{pde} with $w(x,0)=0$. Multiplying by $2w$ and integrating by parts over a period gives
\begin{equation}
\frac{d}{dt}\int w^2dx=-2D\int(\partial_xw)^2dx-\frac2\tau\int w^2dx\le0,
\end{equation}
so $w$ stays zero.

Recombination lowers crests and troughs by the same factor. Diffusion leaves the mean alone and flattens the modulation. Each process removes a fixed fraction of $A$ per unit time, which is why the rates add. The square of $q$ has a simple origin: halving the period doubles the density gradient, and hence the flux, and also halves the distance over which carriers must be moved.

A pump pulse of finite length adds a source to \eqref{pde}. Once the pulse has ended the equation for $A$ is again \eqref{gamma}, so the later decay has the same rate and a different starting amplitude.

\paragraph{The same law from random walks.} Let a carrier make $M$ independent symmetric steps $s$ in time $t$, with $M\langle s^2\rangle=2Dt$. Because the sine averages vanish, the mean cosine of the total displacement $\xi$ is a product of single-step means:
\begin{equation}
\langle\cos q\xi\rangle=\langle\cos qs\rangle^M
\simeq\left(1-\frac{q^2\langle s^2\rangle}{2}\right)^M
=\left(1-\frac{Dq^2t}{M}\right)^M\to e^{-Dq^2t}.
\end{equation}
The survival probability supplies the factor $e^{-t/\tau}$. A simulation with 200\,000 walkers making 100 uniformly distributed steps at $\Lambda=10\,\mu$m gave 0.3664 at $t=1/\Gamma$, against $e^{-1}=0.3679$. The difference is of the size of the statistical scatter.

\paragraph{Limits.} The two terms of $\Gamma$ are equal when $q\sqrt{D\tau}=1$, that is, when $\Lambda=2\pi\sqrt{D\tau}$. Here the diffusion length $\sqrt{D\tau}$ is $\sqrt{1.970\times2.0}=1.98\,\mu$m, so the crossover period is about $12.5\,\mu$m. Much coarser gratings decay at $1/\tau$ and carry little information on $D$. Much finer ones decay at $Dq^2$ and carry little on $\tau$.

\subsection{What the detector sees}

A probe of wavelength $\lambda_p$ crosses a film of thickness $d$ and acquires a phase with modulation $\varphi\cos qx$. If the index change is proportional to $N$, then $\varphi=\varphi_0me^{-\Gamma t}$, where $\varphi_0$ is the phase produced by density $N_0$. The transmitted field expands as
\begin{equation}
e^{i\varphi\cos qx}=\sum_{j=-\infty}^{\infty}i^jJ_j(\varphi)e^{ijqx},
\end{equation}
where $J_j$ are Bessel functions. For $|\varphi|\ll1$, $J_1(\varphi)\simeq\varphi/2$, and the first-order intensity relative to the transmitted probe is
\begin{equation}
\eta(t)=\frac{\varphi_0^2m^2}{4}e^{-2\Gamma t}. \label{signal}
\end{equation}
The density amplitude decays at $\Gamma$, but the diffracted intensity decays at $2\Gamma$. If the diffracted field is instead mixed with a much stronger constant reference field that is not a quarter cycle out of phase with it, the interference term is linear in $\varphi$ and decays at $\Gamma$.

The free-carrier (Drude) index change in the example is $-1.23\times10^{-4}$ at $\lambda_p=1064$ nm, for refractive index 3.5, electron mass 0.067 and a single hole mass 0.5 in free-electron masses; including light holes would increase its size by about $4\,\%$. Counting this contribution alone and ignoring reflections between the faces, $d=0.5\,\mu$m gives $\varphi_0=-3.62\times10^{-4}$ and, for $m=1$, $\eta(0)=(1.81\times10^{-4})^2=3.28\times10^{-8}$. Equation~\eqref{signal} also requires diffraction inside the film to be negligible, which holds for $q^2\lambda_pd/(2\pi n_r)\ll1$, with $n_r$ the refractive index. At $\Lambda=4\,\mu$m this parameter is 0.060.

\subsection{Extracting diffusivity and lifetime}

With $1/\tau=0.500$ ns$^{-1}$, Eq.~\eqref{gamma} gives:
\begin{center}
\begin{tabular}{ccccc}
$\Lambda$ & $q$ & $Dq^2$ & $\Gamma$ & $1/(2\Gamma)$\\
($\mu$m) & ($\mu$m$^{-1}$) & (ns$^{-1}$) & (ns$^{-1}$) & (ps)\\ \hline
4 & 1.5708 & 4.860 & 5.360 & 93\\
5 & 1.2566 & 3.110 & 3.610 & 138\\
7 & 0.8976 & 1.587 & 2.087 & 240\\
10 & 0.6283 & 0.778 & 1.278 & 391
\end{tabular}
\end{center}
The last column contains the two times quoted at the start. One decay curve gives only the sum of the two terms. Several periods separate them, because half the signal decay rate plotted against $q^2$ is a straight line of slope $D$ and intercept $1/\tau$. Signals simulated by solving \eqref{pde} on a spatial grid decay at 10.720 ns$^{-1}$ for $4\,\mu$m and 2.555 ns$^{-1}$ for $10\,\mu$m. These two points alone give
\begin{equation}
D=\frac{(10.720-2.555)/2}{1.5708^2-0.6283^2}
=\frac{4.083}{2.073}=1.970\ \mu\mathrm{m^2/ns}.
\end{equation}
A fit to all four periods returns $D=19.70$ cm$^2$/s and an intercept of 0.5000 ns$^{-1}$.

\subsection{When recombination is not linear}

Let $R(N)$ be a general function and let $A\ll\bar N$. Expanding to first order,
\begin{equation}
R(\bar N+A\cos qx)\simeq R(\bar N)+R'(\bar N)A\cos qx,
\end{equation}
and separating the uniform and cosine parts as before,
\begin{equation}
\dot{\bar N}=-R(\bar N),\qquad
\dot A=-\left[R'(\bar N)+Dq^2\right]A. \label{nonlinear}
\end{equation}
The rate that enters is the differential one, $R'$, not $R/\bar N$. If $R$ grows faster than in proportion to $N$, crests recombine faster per carrier than troughs, and this flattens the grating further. For $R=N/\tau+BN^2+CN^3$, with radiative and Auger coefficients $B$ and $C$,
\begin{equation}
R'(\bar N)=\frac1\tau+2B\bar N+3C\bar N^2 .
\end{equation}
This falls as $\bar N$ falls, so the decay is no longer a single exponential.

A deliberately strong case tests the distinction: $BN_0=2$ ns$^{-1}$, $CN_0^2=1$ ns$^{-1}$, $m=0.01$ and $\Lambda=10\,\mu$m. The simulated rate over the first picosecond is 8.260 ns$^{-1}$. Equation~\eqref{nonlinear} at $t=0$ gives 8.278, whereas $R/N_0+Dq^2$ gives 4.278. The small deficit comes from the falling mean. At a loss rate of $0.5+2+1=3.5$ ns$^{-1}$, $\bar N$ is lower by $0.175\,\%$ on average over that picosecond, and since $dR'/d\ln\bar N=2(2)+6(1)=10$ ns$^{-1}$, the rate drops by 0.018 ns$^{-1}$.

In the GaAs example, $N_0=5\times10^{16}$ cm$^{-3}$, $B=2\times10^{-10}$ cm$^3$/s and $C=10^{-29}$ cm$^6$/s. Then $2BN_0=0.0200$ ns$^{-1}$, while the Auger term is below $10^{-4}$ ns$^{-1}$. Signals simulated with these terms at $m=1$, and fitted from $t=0$ to $1.5/\Gamma$, give $D=19.71$ cm$^2$/s and an intercept of 0.5149 ns$^{-1}$. The apparent lifetime is 1.942 ns, or $3\,\%$ below $\tau$. The intercept rises by less than 0.0200 because $\bar N$ falls during the fit, most of all for coarse gratings with their longer windows. Diffusivity is thus much less affected than lifetime.

\subsection{Depth and surfaces}

Now let $N$ also depend on depth $z$, which adds $D\partial_z^2N$ to \eqref{pde}. If no carriers cross or recombine at the faces, $\partial_zN=0$ there, and integrating over depth removes the new term. The depth-integrated density then obeys \eqref{pde} whatever the initial depth profile. Since the phase acquired in a single pass through a thin film depends on this integral, uneven absorption does not change $\Gamma$.

Let both faces instead have surface recombination velocity $S$. With $z$ measured from mid-film, the condition at $z=d/2$ is $-D\partial_zN=SN$. The slowest mode, $\cos k_0z$, satisfies
\begin{equation}
k_0\tan\frac{k_0d}{2}=\frac SD,\qquad
\Gamma_{\rm film}=\frac1\tau+Dk_0^2+Dq^2. \label{film}
\end{equation}
Surfaces raise the intercept and leave the slope unchanged. For $Sd/D\ll1$, $\tan(k_0d/2)\simeq k_0d/2$ and $Dk_0^2\simeq2S/d$. With $S=500$ cm/s this is $2(500)/(5\times10^{-5})=2\times10^7$ s$^{-1}$, or 0.020 ns$^{-1}$. In the opposite limit $k_0\to\pi/d$, and pairs are lost in the diffusion time $d^2/(\pi^2D)=12.9$ ps. A two-dimensional calculation with $S=10^5$ cm/s and $\Lambda=4\,\mu$m gave a late rate of 9.195 ns$^{-1}$, against 9.196 from \eqref{film}.

\subsection{The model beside a real GaAs film}

The example represents a GaAs film between AlGaAs barriers with its substrate removed. Its parameters are rough typical values, except that 2.0 ns is short for a pure film with good barriers and suits a defect-rich one. With a much longer lifetime, these periods would determine $D$ well and $\tau$ poorly. A film without barriers would break the assumption of quiet surfaces: unpassivated GaAs can reach $S=10^5$ cm/s or more, and at that value the $4\,\mu$m rate rises from 5.36 to 9.20 ns$^{-1}$.

The corrections to $D$ range from under one to several per cent. Carrier degeneracy alone raises it by $2.1\,\%$. Screening acts the other way and is larger. In the Debye--H\"uckel limit it lowers the pair chemical potential by $e^2\kappa/(4\pi\varepsilon)$, with $\kappa^2=2Ne^2/(\varepsilon k_BT)$, which changes $D$ by the fraction $-e^2\kappa/(16\pi\varepsilon k_BT)$, about $-8\,\%$ at this density. This is only an estimate, but the net effect is a decrease of roughly 5 to $6\,\%$ that varies with $N$. A donor background of $10^{15}$ cm$^{-3}$ lowers it by $0.9\,\%$ for weak modulation at the initial mean density; the effect is larger in the troughs of a full-contrast grating, where few pairs remain. A 10 K rise lowers $D$ by $3.2\,\%$ if mobility varies as $T^{-2}$. Diffusion also requires $q\ell\ll1$, with $\ell$ the root-mean-square thermal speed along $x$ times the momentum relaxation time. At $4\,\mu$m, $(q\ell)^2$ is 0.016 for electrons and 0.0003 for holes. A Gaussian pump spot with a $1/e^2$ radius of $100\,\mu$m initially adds 0.0016 ns$^{-1}$ to the rate at its centre; the addition then falls, and over the fitting window the net change is below 0.001 ns$^{-1}$ in size.

The signal estimate counts only the Drude index change. At 1064 nm, not far below the band gap, band filling and carrier-induced gap shrinkage can change the index as much or more. Gap shrinkage is not in general proportional to $N$, so where it matters the signal can decay at a rate clearly different from $2\Gamma$, and Eq.~\eqref{signal} cannot be used without correction.

Heat and sound also change the index. If all the absorbed pump energy became heat at once, the thermal index grating would be $1.2\,\%$ of the initial Drude value, and $5.3\,\%$ of what remains at the end of the fitting window. Strain driven by the carriers is estimated to contribute at most about $3\,\%$ of the initial value. Neither follows \eqref{gamma}, and both weigh more heavily against the carrier signal as it fades. With a carrier signal of the Drude size, heat and strain at these upper estimates could together shift the fitted $D$ by up to about ten per cent and the intercept by ten per cent or more, depending on the sign and time dependence of the strain. The remaining figures are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Temperature 300 K; kT/e 25.85 mV
Mobilities e, h: 8000, 400 cm2/Vs
Diffusivities e, h: 206.8, 10.34 cm2/s
Ambipolar diffusivity D: 19.70 cm2/s
Lifetime 2.0 ns; 1/tau 0.500 1/ns
Pair density 5.0e+16 cm^-3; film 0.5 um
Pump 800 nm; probe 1064 nm
Absorbed pump fluence 0.62 uJ/cm2
Period um | angle deg | q 1/um | Dq^2 1/ns | Gamma 1/ns
  4.0 |  11.48 | 1.5708 | 4.860 | 5.360
  5.0 |   9.18 | 1.2566 | 3.110 | 3.610
  7.0 |   6.55 | 0.8976 | 1.587 | 2.087
 10.0 |   4.58 | 0.6283 | 0.778 | 1.278
Amplitude and signal decay times, ps:
  period 4 um: 187, 93
  period 5 um: 277, 138
  period 7 um: 479, 240
  period 10 um: 783, 391
Largest relative error of amplitude law: 1.9e-06
Random walk at t=1/Gamma: 0.3664; 1/e 0.3679
Strong-S film rate: 9.195 1/ns (S = 1e5 cm/s)
  predicted 9.196 1/ns
Nonlinear test rate: 8.260 1/ns
  with R'(N): 8.278; with R/N: 4.278 1/ns
Drude index change -1.23e-04; phase -3.62e-04 rad
Initial diffraction efficiency 3.28e-08
Signal decay rates, linear recombination, 1/ns:
  10.720, 7.221, 4.174, 2.555
Fit, linear: D 19.70 cm2/s, cut 0.5000 1/ns
Signal decay rates with radiative and Auger terms, 1/ns:
  10.757, 7.257, 4.207, 2.585
Fit, full: D 19.71 cm2/s, cut 0.5149 1/ns
Lifetime from full fit: 1.942 ns
B 2e-10 cm3/s: 2BN 0.0200 1/ns
C 1e-29 cm6/s: 3CN^2 7.5e-05 1/ns
Space charge, change of Gamma at 4 um: -0.037 %
Degeneracy, change of D: 2.12 %
Donors 1e+15 cm^-3, change of D: -0.89 %
Free paths e, h: 79, 11 nm
(q*path)^2 at 4 um, e, h: 0.0156, 0.00029
Interfaces, S 500 cm/s: adds 0.0200 1/ns
Spot radius 100 um: adds 0.0016 1/ns
Depth equilibration time 12.9 ps
Grating thickness parameter at 4 um: 0.060
Heating bound 7.3 mK; index ratio 1.19 %
  same at end of fit window: 5.3 %
Sound bound, index ratio at start: 3.0 %
Change of D for +10 K (mobility as T^-2): -3.2 %
\end{verbatim}
